# Why a Boron Sheet in Silicon Shifts the Two Contact Barriers Oppositely: a program that tests the result

```python
"""
Result under test: an ionized acceptor sheet (N per area, depth d) in silicon
next to a metal raises all electron energies beyond it by
    shift = 4 pi N d / eps   (atomic units),
so the electron barrier rises by shift, the hole barrier beyond the sheet falls
by shift, and their sum stays equal to the gap. At the interface itself the
hole barrier is unchanged: a thin spike remains, which holes must tunnel through.
Program units: eV and nm. COULOMB = e^2/(4 pi eps0) in eV nm.
U(x) = electron energy added by the sheet; metal Fermi level = 0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m_e), eV nm^2
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]

# Rough typical inputs
eps = 11.7
gap = 1.12
electron_barrier0 = 0.67
hole_barrier0 = gap - electron_barrier0
N = 0.2                 # nm^-2
d = 1.0                 # nm
temperature = 300.0
kT = sc.k * temperature / sc.e

# Derived formula, evaluated in atomic units and converted
shift = 4 * np.pi * (N * BOHR**2) * (d / BOHR) / eps * HARTREE
electron_barrier = electron_barrier0 + shift
hole_barrier = hole_barrier0 - shift
sheet_field = shift / d


def solve_poisson(left, right, h, permittivity, acceptors, states):
    """Solve -(eps U')' = 4 pi COULOMB (acceptors - states*U),
    U(left) = 0, U'(right) = 0, by finite volumes."""
    count = int(round((right - left) / h))
    x = left + h * np.arange(1, count + 1)
    face = permittivity(x - h / 2)
    factor = 4 * np.pi * COULOMB * h**2
    bands = np.zeros((3, count))
    bands[0, 1:] = -face[1:]
    bands[1] = face + np.append(face[1:], 0.0) + factor * states(x)
    bands[2, :-1] = -face[1:]
    return x, solve_banded((1, 1), bands, factor * acceptors(x))


def gaussian(x, centre, width):
    return np.exp(-0.5 * ((x - centre) / width)**2) / (width * np.sqrt(2 * np.pi))


def silicon(x):
    return np.full_like(x, eps)


def no_states(x):
    return np.zeros_like(x)


def thin_sheet(x):
    return N * gaussian(x, d, 0.1)


# Poisson equation: thin sheet, then a broad layer with the same centroid
h = 0.002
x_grid, U = solve_poisson(0.0, 20.0, h, silicon, thin_sheet, no_states)
assert abs(U[-1] - shift) < 1e-5
assert abs(np.interp(0.4, x_grid, U) - sheet_field * 0.4) < 1e-5


def broad_layer(x):
    scale = d / 2
    return N * x / scale**2 * np.exp(-x / scale)


broad_shift = solve_poisson(0.0, 20.0, h, silicon, broad_layer, no_states)[1][-1]
assert abs(broad_shift - shift) < 1e-4


# Sum over point acceptors and their images in the metal
def pair_energy(r, z):
    near = np.hypot(r, z - d)
    far = np.hypot(r, z + d)
    return COULOMB / eps * 4 * z * d / (near * far * (near + far))


def plane_mean(z):
    return quad(lambda r: 2 * np.pi * r * N * pair_energy(r, z),
                0, np.inf, limit=300)[0]


point_shift = plane_mean(3.0)
assert abs(point_shift - shift) < 1e-5
assert abs(plane_mean(0.4) - sheet_field * 0.4) < 1e-5

# Random lateral positions: spread of the energy at depth z_probe
z_probe = 3.0
spread = COULOMB / eps * np.sqrt(
    2 * np.pi * N * np.log(z_probe**2 / (z_probe**2 - d**2)))
variance = quad(lambda r: 2 * np.pi * r * N * pair_energy(r, z_probe)**2,
                0, np.inf, limit=300)[0]
assert abs(np.sqrt(variance) - spread) < 1e-6


# Two-band chain in the computed potential: barriers from eigenstates
def chain_barriers(potential, chain_gap):
    count, spacing, hopping = 800, 0.27, 0.7
    position = (np.arange(count) + 0.5) * spacing
    added = np.interp(position, x_grid, potential)
    centre = electron_barrier0 - gap / 2
    onsite = centre + added + chain_gap / 2 * (-1.0)**np.arange(count)
    energy, vectors = eigh_tridiagonal(onsite, np.full(count - 1, -hopping))
    extended = np.sum(vectors[count // 2:]**2, axis=0) > 0.4
    middle = centre + potential[-1]
    conduction = energy[extended & (energy > middle)].min()
    valence = energy[extended & (energy < middle)].max()
    return conduction, -valence


chain_n0, chain_p0 = chain_barriers(0 * U, gap)
chain_n, chain_p = chain_barriers(U, gap)
assert abs(chain_n - chain_n0 - shift) < 2e-3   # finite chain length
assert abs(chain_p - chain_p0 + shift) < 2e-3
assert abs(chain_n + chain_p - gap) < 2e-3
narrow_gap = gap - 0.05
narrow_sum = sum(chain_barriers(U, narrow_gap))
assert abs(narrow_sum - narrow_gap) < 2e-3

# Where the carriers meet their highest barrier without image force
highest_electron = np.max(electron_barrier0 + U)
highest_hole = np.max(hole_barrier0 - np.append(0.0, U))
assert abs(highest_electron - electron_barrier) < 1e-4
assert abs(highest_hole - hole_barrier0) < 1e-4


# Hole tunnelling through the spike; energies measured from the plateau
energies = np.linspace(1e-5, 1.2, 6000)


def wkb_transmission(mass):
    below = np.clip(shift - energies, 0, None)
    return np.exp(-4 / 3 * d * below**1.5 / (shift * np.sqrt(KINETIC / mass)))


def wave_transmission(mass, metal_depth=1.0, slices=300):
    """Integrate the wave from the metal (flat, metal_depth below the plateau)."""
    c = KINETIC / mass
    k_metal = np.sqrt((energies + metal_depth) / c)
    k_plateau = np.sqrt(energies / c)
    psi = np.ones_like(energies, dtype=complex)
    slope = -1j * k_metal
    step = d / slices
    for i in range(slices):
        height = shift * (1 - (i + 0.5) / slices)
        q = np.sqrt((energies - height + 1e-13j) / c)
        cosine, sine = np.cos(q * step), np.sin(q * step)
        psi, slope = psi * cosine + slope * sine / q, -psi * q * sine + slope * cosine
    incoming = (psi - slope / (1j * k_plateau)) / 2
    return k_metal / (k_plateau * np.abs(incoming)**2)


def effective_barrier(transmission):
    average = trapezoid(transmission * np.exp(-energies / kT) / kT, energies)
    return hole_barrier - kT * np.log(average)


tunnelling = []
for mass in (0.16, 0.5):
    t_wkb, t_wave = wkb_transmission(mass), wave_transmission(mass)
    assert t_wave.max() < 1 + 1e-6
    b_wkb, b_wave = effective_barrier(t_wkb), effective_barrier(t_wave)
    # WKB omits prefactors of order one; a factor 3 is about 0.03 eV here
    assert abs(b_wkb - b_wave) < 0.03
    assert hole_barrier < b_wave < hole_barrier0
    action = quad(lambda s: 2 * np.sqrt(shift * (1 - s / d) * mass / KINETIC), 0, d)[0]
    assert abs(np.exp(-action) / t_wkb[0] - 1) < 1e-3
    tunnelling.append((mass, np.exp(-action), b_wkb, b_wave))

# Image force with the field of a lightly doped n-type substrate (donor charge only, mobile holes left out)
donors = 1e-5           # nm^-3
bulk_level = 0.20       # conduction edge above Fermi level in the bulk, eV
bending = electron_barrier - bulk_level
substrate_field = np.sqrt(8 * np.pi * COULOMB / eps * donors * bending)
electron_lowering = np.sqrt(COULOMB / eps * substrate_field)
image = COULOMB / (4 * eps * x_grid)
electron_profile = electron_barrier0 + U - substrate_field * x_grid - image
assert abs(electron_profile.max() - electron_barrier + electron_lowering) < 1e-3
spike_lowering = np.sqrt(4 * np.pi * N) * COULOMB / eps
spike_top = np.max(hole_barrier0 - U - image)
assert abs(spike_top - hole_barrier0 + spike_lowering) < 1e-3

# Finite screening length in the metal
metal_length = 0.05
metal_extra = 4 * np.pi * COULOMB * N * metal_length


def metal_states(x):
    inside = 0.5 * (1 - np.sign(np.round(x / h)))
    return inside / (4 * np.pi * COULOMB * metal_length**2)


metal_shift = solve_poisson(-1.0, 10.0, h, lambda x: np.where(x < 0, 1.0, eps),
                            thin_sheet, metal_states)[1][-1]
assert abs(metal_shift - shift - metal_extra) < 0.01 * metal_shift

# Interface states that screen part of the sheet
state_density = 2.0     # per eV nm^2
state_depth = 0.3       # nm
bare_part = sheet_field * state_depth
screening = 1 + 4 * np.pi * COULOMB / eps * state_density * state_depth
state_change = bare_part / screening - bare_part
state_shift = solve_poisson(
    0.0, 10.0, h, silicon, thin_sheet,
    lambda x: state_density * gaussian(x, state_depth, 0.01))[1][-1]
assert abs(state_shift - shift - state_change) < 0.01 * shift

# Mean-field ionization of the boron sheet; random acceptor positions lower it further
acceptor_level = 0.045


def ionized_fraction(T):
    thermal = sc.k * T / sc.e
    offset = acceptor_level - hole_barrier0
    root = brentq(lambda f: f - 1 / (1 + 4 * np.exp((offset + f * shift) / thermal)),
                  0, 1)

    def free_energy(f):
        entropy = -f * np.log(f) - (1 - f) * np.log(1 - f) + (1 - f) * np.log(4)
        return offset * f + shift * f**2 / 2 - thermal * entropy

    best = minimize_scalar(free_energy, bounds=(1e-9, 1 - 1e-9), method="bounded",
                           options={"xatol": 1e-10}).x
    assert abs(best - root) < 1e-5
    return root


fractions = [(T, ionized_fraction(T)) for T in (300.0, 400.0)]

# Mobile holes beside the sheet
valence_density = 3e19  # rough effective density of states, cm^-3
hole_density = valence_density * np.exp(-hole_barrier / kT)
holes_10nm = hole_density * 1e-6

print(f"input relative permittivity: {eps}")
print(f"input gap: {gap:.2f} eV")
print(f"input boron sheet: {N * 1e14:.1e} cm^-2, depth {d:.1f} nm")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"barriers without boron: electron {electron_barrier0:.3f}, hole {hole_barrier0:.3f} eV")
print(f"shift from formula: {shift:.4f} eV = {shift / HARTREE:.5f} hartree")
print(f"shift from Poisson solution: {U[-1]:.4f} eV")
print(f"shift from broad layer, same centroid: {broad_shift:.4f} eV")
print(f"shift from point charges and images: {point_shift:.4f} eV")
print(f"field between metal and sheet: {sheet_field * 10:.3f} MV/cm")
print(f"electron barrier beyond sheet: {electron_barrier:.4f} eV")
print(f"hole barrier beyond sheet: {hole_barrier:.4f} eV")
print(f"sum of barriers beyond sheet: {electron_barrier + hole_barrier:.4f} eV")
print(f"chain: electron {chain_n:.4f}, hole {chain_p:.4f}, sum {chain_n + chain_p:.4f} eV")
print(f"chain with gap {narrow_gap:.2f} eV: sum {narrow_sum:.4f} eV")
print(f"highest hole barrier, at interface: {highest_hole:.4f} eV")
for mass, t0, b_wkb, b_wave in tunnelling:
    print(f"hole mass {mass:.2f} m_e: WKB transmission at plateau {t0:.3f}")
    print(f"  effective hole barrier: WKB {b_wkb:.3f}, wave {b_wave:.3f} eV")
    print(f"  electron barrier + effective hole barrier (wave, metal-step reflection counted for holes only): {electron_barrier + b_wave:.3f} eV")
print(f"substrate donors: {donors * 1e21:.1e} cm^-3, bulk level {bulk_level:.2f} eV")
print(f"substrate field from donors alone: {substrate_field * 10:.4f} MV/cm")
print(f"substrate energy drop over sheet depth: {substrate_field * d:.4f} eV")
print(f"image lowering of electron barrier: {electron_lowering:.4f} eV")
print(f"image lowering of hole spike: {spike_lowering:.4f} eV, top then {spike_top:.4f} eV")
print(f"metal screening length {metal_length:.2f} nm adds to shift: {metal_extra:.4f} eV")
print(f"interface states: {state_density * 1e14:.1e} /(eV cm^2) at {state_depth:.1f} nm")
print(f"  change of shift by interface states: {state_change:.4f} eV")
print(f"typical boron spacing: {N**-0.5:.2f} nm")
print(f"random-position spread at {z_probe:.1f} nm depth: {spread:.4f} eV")
print(f"boron level above valence edge: {acceptor_level:.3f} eV")
for T, fraction in fractions:
    print(f"mean-field ionized fraction at {T:.0f} K: {fraction:.3f}, shift {fraction * shift:.4f} eV")
print(f"valence density of states (rough): {valence_density:.1e} cm^-3")
print(f"hole density beyond sheet: {hole_density:.2e} cm^-3")
print(f"holes within 10 nm if this density were uniform: {holes_10nm:.2e} cm^-2")
print("every check passed")
```

Running it gives:

```
input relative permittivity: 11.7
input gap: 1.12 eV
input boron sheet: 2.0e+13 cm^-2, depth 1.0 nm
temperature 300 K, kT = 0.02585 eV
barriers without boron: electron 0.670, hole 0.450 eV
shift from formula: 0.3093 eV = 0.01137 hartree
shift from Poisson solution: 0.3093 eV
shift from broad layer, same centroid: 0.3093 eV
shift from point charges and images: 0.3093 eV
field between metal and sheet: 3.093 MV/cm
electron barrier beyond sheet: 0.9793 eV
hole barrier beyond sheet: 0.1407 eV
sum of barriers beyond sheet: 1.1200 eV
chain: electron 0.9793, hole 0.1407, sum 1.1200 eV
chain with gap 1.07 eV: sum 1.0700 eV
highest hole barrier, at interface: 0.4500 eV
hole mass 0.16 m_e: WKB transmission at plateau 0.219
  effective hole barrier: WKB 0.175, wave 0.173 eV
  electron barrier + effective hole barrier (wave, metal-step reflection counted for holes only): 1.152 eV
hole mass 0.50 m_e: WKB transmission at plateau 0.068
  effective hole barrier: WKB 0.200, wave 0.190 eV
  electron barrier + effective hole barrier (wave, metal-step reflection counted for holes only): 1.169 eV
substrate donors: 1.0e+16 cm^-3, bulk level 0.20 eV
substrate field from donors alone: 0.0491 MV/cm
substrate energy drop over sheet depth: 0.0049 eV
image lowering of electron barrier: 0.0246 eV
image lowering of hole spike: 0.1951 eV, top then 0.2549 eV
metal screening length 0.05 nm adds to shift: 0.1810 eV
interface states: 2.0e+14 /(eV cm^2) at 0.3 nm
  change of shift by interface states: -0.0447 eV
typical boron spacing: 2.24 nm
random-position spread at 3.0 nm depth: 0.0473 eV
boron level above valence edge: 0.045 eV
mean-field ionized fraction at 300 K: 0.949, shift 0.2936 eV
mean-field ionized fraction at 400 K: 0.904, shift 0.2798 eV
valence density of states (rough): 3.0e+19 cm^-3
hole density beyond sheet: 1.30e+17 cm^-3
holes within 10 nm if this density were uniform: 1.30e+11 cm^-2
every check passed
```
